# Carrier lifetime in a slab with infinitely fast surface recombination: a numerical check

```python
"""
Claim under test: in a slab of thickness W with diffusivity D and surface
recombination velocity S on both faces, S -> infinity leaves a slowest decay
time W^2/(pi^2 D), not zero. For finite S the slowest time is
W^2/(4 D theta^2), with theta*tan(theta) = S W/(2 D), 0 < theta < pi/2.

Scaled symbols: length in W, time in W^2/D, s = S W/D.
Example symbols: SI units inside, engineering units in the printout.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.linalg import eigh, eigh_tridiagonal, solve_banded, toeplitz
from scipy.optimize import brentq, minimize_scalar
from scipy.special import erfc, expn

INF = float("inf")
CELLS = 801


def diffusion_matrix(s_left, s_right, cells=CELLS):
    """Diagonal and off-diagonal of the finite-volume loss matrix."""
    dx = 1.0 / cells
    diagonal = np.full(cells, 2.0 / dx**2)
    for index, s in ((0, s_left), (-1, s_right)):
        leak = 0.0 if s == 0 else 1.0 / (1.0 / s + dx / 2) / dx
        diagonal[index] = 1.0 / dx**2 + leak
    return diagonal, np.full(cells - 1, -1.0 / dx**2)


def time_from_matrix(s_left, s_right):
    d, e = diffusion_matrix(s_left, s_right)
    rate = eigh_tridiagonal(d, e, eigvals_only=True,
                            select="i", select_range=(0, 0))[0]
    return 1.0 / rate


def time_from_root(s):
    if s == INF:
        return 1.0 / np.pi**2
    theta = brentq(lambda a: a * np.sin(a) - s / 2 * np.cos(a),
                   0.0, np.pi / 2, xtol=1e-15)
    return 1.0 / (4 * theta**2)


def kinetic_time(thickness, cells=400):
    """Slowest decay time of one-speed carriers with isotropic scattering
    between perfect sinks; thickness in mean free paths, time in free times."""
    def excess(decay):
        sigma = 1.0 - decay
        d = sigma * thickness / cells
        e3 = expn(3, d * np.arange(cells + 1))
        row = np.empty(cells)
        row[0] = 2 * (e3[1] - 0.5 + d)
        row[1:] = e3[2:] - 2 * e3[1:-1] + e3[:-2]
        kernel = toeplitz(row) / (2 * d * sigma)
        top = eigh(kernel, eigvals_only=True,
                   subset_by_index=[cells - 1, cells - 1])[0]
        return top - 1.0
    return 1.0 / brentq(excess, 0.0, 0.5, xtol=1e-10)


# --- Slowest times: matrix eigenvalues against the derived formulas
floor = 1.0 / np.pi**2
assert abs(time_from_matrix(INF, INF) / floor - 1) < 2e-5
assert abs(time_from_matrix(0, INF) / (4 * floor) - 1) < 2e-5
for s in np.logspace(-1, 3, 13):
    numeric = time_from_matrix(s, s)
    assert abs(numeric / time_from_root(s) - 1) < 2e-5
    assert 1 / (2 * s) + 1 / 12 < numeric < 1 / (2 * s) + floor

# --- Integrated survival after a uniform start = steady mean density
for s in (0.3, 3.0, 30.0, INF):
    d, e = diffusion_matrix(s, s)
    bands = np.zeros((3, CELLS))
    bands[0, 1:], bands[1], bands[2, :-1] = e, d, e
    mean_density = solve_banded((1, 1), bands, np.ones(CELLS)).mean()
    assert abs(mean_density / (1 / 12 + 1 / (2 * s)) - 1) < 2e-5

# --- The slowest mode with bulk recombination obeys the full equation
x, t, Ws, Ds, tb = sp.symbols("x t W D tau_b", positive=True)
mode = sp.sin(sp.pi * x / Ws) * sp.exp(-t * (1 / tb + sp.pi**2 * Ds / Ws**2))
assert sp.simplify(sp.diff(mode, t) - Ds * sp.diff(mode, x, 2)
                   + mode / tb) == 0

# --- Time evolution from a uniform start, infinite S
rates, modes = eigh_tridiagonal(*diffusion_matrix(INF, INF))
weights = modes.T @ np.ones(CELLS)


def evolve(time):
    decay = np.exp(-rates * time)
    total = np.sum(weights**2 * decay) / CELLS
    loss_rate = np.sum(rates * weights**2 * decay) / CELLS
    middle = modes[CELLS // 2] @ (weights * decay)
    return total, total / loss_rate, middle


odd = 2 * np.arange(500) + 1
for ratio in (0.1, 1.0, 3.0):
    series = np.sum(8 / (np.pi * odd)**2 * np.exp(-odd**2 * ratio))
    assert abs(evolve(ratio * floor)[0] / series - 1) < 2e-4
early = 1e-3
assert abs((1 - evolve(early)[0]) / (4 * np.sqrt(early / np.pi)) - 1) < 3e-3
t_mid = 0.2 * floor
mid_loss = 2 * erfc(1 / (4 * np.sqrt(t_mid)))
assert abs((1 - evolve(t_mid)[2]) / mid_loss - 1) < 3e-3

# --- Perfect sink: kinetic theory supports S = v/2 (D = 1/3, v = 1)
thick = 20.0
kin = kinetic_time(thick)
diff_times = {speed: 3 * thick**2 * time_from_root(3 * speed * thick)
              for speed in (0.25, 0.5, INF)}
assert abs(diff_times[0.5] / kin - 1) < 0.02
assert abs(diff_times[0.25] / kin - 1) > 0.08
assert abs(diff_times[INF] / kin - 1) > 0.08

# --- Worst error of the sum W/(2S) + W^2/(pi^2 D)
scan = np.logspace(-2, 4, 1201)
errors = np.array([(1 / (2 * s) + floor) / time_from_root(s) - 1
                   for s in scan])
worst = int(np.argmax(errors))
peak = -minimize_scalar(
    lambda a: -(4 * a**2 / np.pi**2 - 1 + a / np.tan(a)),
    bounds=(0.1, 1.57), method="bounded", options={"xatol": 1e-9}).fun
s_worst = scan[worst]
matrix_error = ((1 / (2 * s_worst) + floor)
                / time_from_matrix(s_worst, s_worst) - 1)
assert errors.min() > 0 and errors.max() < peak + 1e-9
assert abs(matrix_error - peak) < 1e-4

# --- Silicon wafer, rough typical inputs
q, kB, m0 = const.e, const.k, const.m_e
T, W, mu_n, mu_p = 300.0, 300e-6, 0.12, 0.04
doping, tau_bulk, injection = 1e22, 100e-6, 0.01
eps = 11.7 * const.epsilon_0
D, D_hole = kB * T / q * mu_n, kB * T / q * mu_p
unit_time = W**2 / D
tau_floor = unit_time * floor
tau_late = 1 / (1 / tau_bulk + 1 / tau_floor)

print("SILICON WAFER (rough typical inputs)")
print(f"thickness {W*1e6:.0f} um, temperature {T:.0f} K")
print(f"mobility electrons {mu_n*1e4:.0f}, holes {mu_p*1e4:.0f} cm2/Vs")
print(f"acceptors {doping*1e-6:.1e} cm^-3, bulk lifetime "
      f"{tau_bulk*1e6:.0f} us")
print(f"electron diffusivity D = {D*1e4:.2f} cm2/s")
print(f"floor W^2/(pi^2 D) = {tau_floor*1e6:.3f} us")
print(f"floor, one face passivated = {4*tau_floor*1e6:.2f} us")
print(f"late lifetime, bulk loss included = {tau_late*1e6:.3f} us")
print(f"integrated survival W^2/(12 D) = {unit_time/12*1e6:.3f} us")
print(f"false S from W/(2 floor) = {W/(2*tau_floor)*100:.0f} cm/s")
print("S (cm/s) | W/(2S) (us) | exact time (us) | sum formula (us)")
for S_cm in (1e1, 1e2, 1e3, 1e4, 1e5, 1e6, 1e7):
    S = S_cm / 100
    exact = unit_time * time_from_root(S * W / D)
    print(f"{S_cm:.0e} | {W/(2*S)*1e6:.5g} | {exact*1e6:.5g} | "
          f"{(W/(2*S)+tau_floor)*1e6:.5g}")
print(f"largest error of sum formula = {100*errors[worst]:.2f} % "
      f"at SW/D = {scan[worst]:.2f}")
print("UNIFORM START, INFINITE S")
print("t/floor | total left | apparent lifetime/floor | middle density")
for ratio in (0.01, 0.1, 0.3, 1.0, 3.0):
    total, apparent, middle = evolve(ratio * floor)
    print(f"{ratio:.2f} | {total:.4f} | {apparent/floor:.4f} | {middle:.4f}")
print(f"share of carriers in slowest mode = {8/np.pi**2:.4f}")

# --- Sizes of neglected effects; silicon masses in units of m0
m_long, m_trans = 0.916, 0.19
one_way = np.sqrt(kB * T / (2 * np.pi * m0)) * (
    1 / np.sqrt(m_long) + 2 / np.sqrt(m_trans)) / 3
S_max, v_mean = 2 * one_way, 4 * one_way
free_path = 3 * D / v_mean
n_ex = injection * doping
p_tot = doping + n_ex
D_inj = (n_ex + p_tot) * D * D_hole / (n_ex * D + p_tot * D_hole)
D_high = 2 * D * D_hole / (D + D_hole)
bending = 0.5
depletion = np.sqrt(2 * eps * bending / (q * doping))
field = q * doping * depletion / eps
relax = eps / (q * doping * mu_p)
other_rate = 1e-42 * doping**2 + 5e-21 * doping
side = 0.1
m_dos = m0 * (m_long * m_trans**2)**(1 / 3)
N_c = 12 * (m_dos * kB * T / (2 * np.pi * const.hbar**2))**1.5
ceiling_shift = time_from_root(S_max * W / D) / floor - 1

print("NEGLECTED EFFECTS (change of the wafer's floor unless named)")
print(f"bulk recombination: {100*(tau_late/tau_floor-1):.2f} %")
print(f"rough kinetic ceiling S = {S_max*100:.2e} cm/s: "
      f"{100*ceiling_shift:+.3f} %")
print(f"injection {100*injection:.0f} % of doping, inverse of local D: {100*(D/D_inj-1):+.2f} %")
print(f"high-injection limit: factor {D/D_high:.2f}")
print(f"350 K, mobility as T^-2.4: {100*((350/T)**1.4-1):+.1f} %")
print(f"depletion {depletion*1e9:.0f} nm per face at {bending} V bending: "
      f"{100*((1-2*depletion/W)**2-1):.2f} %")
print(f"peak surface field = {field*1e-8:.3f} MV/cm")
print(f"dielectric relaxation time = {relax*1e12:.2f} ps")
print(f"Auger + radiative (rough): {-100*other_rate*tau_floor:.3f} %")
print(f"edges of a {side*1e3:.0f} mm square: {-100*2*(W/side)**2:.4f} %")
print(f"degeneracy, shift of D/mobility: "
      f"{100*n_ex/(2*np.sqrt(2)*N_c):.1e} %")

# --- Thin photonic film, same diffusivity, flat bands
film = 220e-9
film_unit = film**2 / D
film_kinetic = kinetic_time(film / free_path) * free_path / v_mean
film_ceiling = film_unit * time_from_root(S_max * film / D)
S_film = 100.0
film_exact = film_unit * time_from_root(S_film * film / D)
print("SILICON FILM (flat bands, same D)")
print(f"thickness {film*1e9:.0f} nm, mean free path {free_path*1e9:.1f} nm")
print(f"diffusion floor = {film_unit*floor*1e12:.2f} ps")
print(f"diffusion with kinetic ceiling = {film_ceiling*1e12:.2f} ps")
print(f"one-speed kinetic time between perfect sinks = {film_kinetic*1e12:.2f} ps")
print(f"S = {S_film*100:.0e} cm/s: exact {film_exact*1e9:.4f} ns, "
      f"W/(2S) {film/(2*S_film)*1e9:.4f} ns")
print(f"depletion width/film thickness = {depletion/film:.2f}")
print(f"KINETIC TEST, {thick:.0f} free paths: time/kinetic time")
print(f"S=v/4: {diff_times[0.25]/kin:.3f}, S=v/2: "
      f"{diff_times[0.5]/kin:.3f}, S=inf: {diff_times[INF]/kin:.3f}")
print("tests ok")
```

Printed output:

```
SILICON WAFER (rough typical inputs)
thickness 300 um, temperature 300 K
mobility electrons 1200, holes 400 cm2/Vs
acceptors 1.0e+16 cm^-3, bulk lifetime 100 us
electron diffusivity D = 31.02 cm2/s
floor W^2/(pi^2 D) = 2.939 us
floor, one face passivated = 11.76 us
late lifetime, bulk loss included = 2.856 us
integrated survival W^2/(12 D) = 2.418 us
false S from W/(2 floor) = 5103 cm/s
S (cm/s) | W/(2S) (us) | exact time (us) | sum formula (us)
1e+01 | 1500 | 1502.4 | 1502.9
1e+02 | 150 | 152.43 | 152.94
1e+03 | 15 | 17.487 | 17.939
1e+04 | 1.5 | 4.2469 | 4.4395
1e+05 | 0.15 | 3.0623 | 3.0895
1e+06 | 0.015 | 2.9516 | 2.9545
1e+07 | 0.0015 | 2.9407 | 2.941
largest error of sum formula = 5.06 % at SW/D = 5.13
UNIFORM START, INFINITE S
t/floor | total left | apparent lifetime/floor | middle density
0.01 | 0.9282 | 0.2584 | 1.0000
0.10 | 0.7728 | 0.6804 | 0.9991
0.30 | 0.6066 | 0.9255 | 0.9149
1.00 | 0.2982 | 0.9997 | 0.4683
3.00 | 0.0404 | 1.0000 | 0.0634
share of carriers in slowest mode = 0.8106
NEGLECTED EFFECTS (change of the wafer's floor unless named)
bulk recombination: -2.86 %
rough kinetic ceiling S = 1.01e+07 cm/s: +0.041 %
injection 1 % of doping, inverse of local D: +1.96 %
high-injection limit: factor 2.00
350 K, mobility as T^-2.4: +24.1 %
depletion 254 nm per face at 0.5 V bending: -0.34 %
peak surface field = 0.039 MV/cm
dielectric relaxation time = 1.62 ps
Auger + radiative (rough): -0.044 %
edges of a 100 mm square: -0.0018 %
degeneracy, shift of D/mobility: 1.3e-04 %
SILICON FILM (flat bands, same D)
thickness 220 nm, mean free path 46.1 nm
diffusion floor = 1.58 ps
diffusion with kinetic ceiling = 2.54 ps
one-speed kinetic time between perfect sinks = 2.62 ps
S = 1e+04 cm/s: exact 1.1013 ns, W/(2S) 1.1000 ns
depletion width/film thickness = 1.16
KINETIC TEST, 20 free paths: time/kinetic time
S=v/4: 1.119, S=v/2: 0.993, S=inf: 0.873
tests ok
```
